# Athermal Bourgoin-Corbett diffusion driven by alternating charge capture: a program that tests the result

```python
"""
Result under test: a defect whose potential minima and maxima are exchanged
by each charge capture diffuses in one dimension with
    D = a^2 / (4 (t1 + t2)),   <x^2> -> 2 D t.
a      : period of both potentials
t1, t2 : mean residence times in charge states 1 and 2
Conditions: even split from each maximum, complete relaxation between
captures, a stop in the first well, no thermal hops.
The tests use generators of the random motion, a two-state Fokker-Planck
equation, Monte Carlo and Langevin trajectories.
Example units: nm, ps, eV for the atomic motion; cm, s for the transport.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ive

rng = np.random.default_rng(12345)


def bc_diffusivity(a, t1, t2):
    return a**2 / (4 * (t1 + t2))


def drift_and_diffusion(size, hops):
    """Long-time drift and diffusivity of a periodic Markov process.
    hops: list of (from_state, to_state, rate, displacement)."""
    L0, L1, L2 = (np.zeros((size, size)) for _ in range(3))
    for i, j, rate, d in hops:
        L0[j, i] += rate
        L0[i, i] -= rate
        L1[j, i] += rate * d
        L2[j, i] += rate * d**2
    A = L0.copy()
    A[0] = 1.0                      # normalisation replaces a redundant row
    rhs = np.zeros(size)
    rhs[0] = 1.0
    p0 = np.linalg.solve(A, rhs)
    drift = np.sum(L1 @ p0)
    rhs = drift * p0 - L1 @ p0
    rhs[0] = 0.0
    p1 = np.linalg.solve(A, rhs)
    return drift, np.sum(L1 @ p1) + 0.5 * np.sum(L2 @ p0)


# ---- Markov model: ideal case, uneven splits, thermal hops, long flights
a, t1, t2 = 1.3, 0.7, 2.9
T = t1 + t2


def split_hops(p, q, b):
    """State-1 minimum at 0, state-2 minimum at b; p, q: chance to go right."""
    return [(0, 1, p / t1, b), (0, 1, (1 - p) / t1, b - a),
            (1, 0, q / t2, a - b), (1, 0, (1 - q) / t2, -b)]


v, D_markov = drift_and_diffusion(2, split_hops(0.5, 0.5, a / 2))
assert abs(v) < 1e-12 and abs(D_markov / bc_diffusivity(a, t1, t2) - 1) < 1e-10
v, D = drift_and_diffusion(2, split_hops(0.5, 0.5, 0.3 * a))
assert abs(v) < 1e-12 and abs(D / bc_diffusivity(a, t1, t2) - 1) < 1e-10
v, D = drift_and_diffusion(2, split_hops(0.7, 0.3, 0.3 * a))
assert abs(v) < 1e-12 and abs(D - a**2 * (0.21 + 0.21) / (2 * T)) < 1e-10
v, D = drift_and_diffusion(2, split_hops(0.7, 0.6, 0.3 * a))
assert abs(v - a * 0.3 / T) < 1e-10

h1, h2 = 0.11, 0.04
thermal = [(s, s, h, d) for s, h in ((0, h1), (1, h2)) for d in (a, -a)]
v, D = drift_and_diffusion(2, split_hops(0.5, 0.5, a / 2) + thermal)
assert abs(D - bc_diffusivity(a, t1, t2)
           - a**2 * (h1 * t1 + h2 * t2) / T) < 1e-10

far = 0.1                           # fraction of slides ending at 3a/2
flights = [(i, 1 - i, w / (2 * t), sign * d)
           for i, t in ((0, t1), (1, t2))
           for w, d in ((1 - far, a / 2), (far, 1.5 * a)) for sign in (1, -1)]
v, D = drift_and_diffusion(2, flights)
F_far = (1 - far) + 9 * far
assert abs(D / (F_far * bc_diffusivity(a, t1, t2)) - 1) < 1e-10

# ---- Full time dependence on a finite chain of half-period sites
half = 50
sites = np.arange(-half, half + 1)
G = np.zeros((sites.size, sites.size))
for k, s in enumerate(sites):
    rate = 1 / t1 if s % 2 == 0 else 1 / t2
    for m in (k - 1, k + 1):
        if 0 <= m < sites.size:
            G[m, k] += rate / 2
            G[k, k] -= rate / 2
for time in (0.3, 2.0, 20.0):
    P = expm(G * time)
    msd1 = (a / 2)**2 * np.sum(sites**2 * P[:, half])
    gamma_c = 1 / t1 + 1 / t2
    count = 2 * time / T + t2 * (t2 - t1) / T**2 * (1 - np.exp(-gamma_c * time))
    assert abs(msd1 / (a**2 / 4 * count) - 1) < 1e-8
    msd2 = (a / 2)**2 * np.sum((sites - 1)**2 * P[:, half + 1])
    msd_stationary = (t1 * msd1 + t2 * msd2) / T
    assert abs(msd_stationary / (2 * D_markov * time) - 1) < 1e-8

# ---- Non-exponential residence times: gamma law and uniform law
walkers, cycles = 20000, 150
waits = np.empty((walkers, 2 * cycles))
waits[:, 0::2] = rng.gamma(3.0, t1 / 3.0, (walkers, cycles))
waits[:, 1::2] = rng.uniform(0, 2 * t2, (walkers, cycles))
arrival = np.cumsum(waits, axis=1)
horizon = 100 * T
assert arrival[:, -1].min() > horizon
captures = np.sum(arrival < horizon, axis=1)
x_end = (a / 2) * (2 * rng.binomial(captures, 0.5) - captures)
mc_ratio = np.mean(x_end**2) / (2 * horizon) / bc_diffusivity(a, t1, t2)
assert abs(mc_ratio - 1) < 0.04     # four standard errors of the sample
del waits, arrival


# ---- Continuous overdamped motion with switching potentials (a = D0 = 1)
def fokker_planck_D(beta_barrier, tau1, tau2, points=160):
    x = np.arange(points) / points
    U1 = beta_barrier * np.sin(np.pi * x)**2
    U2 = beta_barrier * np.cos(np.pi * x)**2
    hops = []
    for offset, U in ((0, U1), (points, U2)):
        for i in range(points):
            for step in (-1, 1):
                j = (i + step) % points
                rate = points**2 * np.exp(-(U[j] - U[i]) / 2)
                hops.append((offset + i, offset + j, rate, step / points))
    for i in range(points):
        hops += [(i, i + points, 1 / tau1, 0.0), (i + points, i, 1 / tau2, 0.0)]
    return drift_and_diffusion(2 * points, hops)[1]


# Moderate barrier: thermal hopping and capture-driven motion must nearly add.
# The converged ratio is 0.9995; the grid error hides most of the small loss.
fp_tau = 88.0
thermal_exact = 1 / (ive(0, 5.0) * np.exp(5.0))**2
fp_sum = fokker_planck_D(10.0, fp_tau, fp_tau)
bc_part = bc_diffusivity(1.0, fp_tau, fp_tau)
assert abs(fp_sum / (bc_part + thermal_exact) - 1) < 0.01

# ---- Worked example: rough regime of a silicon self-interstitial at 100 K
period = 0.4                        # nm
barrier = 0.4                       # eV, both charge states
gap = 1.1                           # eV
temperature = 100.0                 # K
density = 1e15                      # cm^-3, electrons and holes
sigma_n, sigma_p = 1e-15, 1e-14     # cm^2
kB = const.k / const.e              # eV/K
kT = kB * temperature
hbar = const.hbar / const.e * 1e12  # eV ps
mass = 28.0855 * const.atomic_mass / (const.e * 1e-6)   # eV ps^2/nm^2


def capture_times(temp):
    speed = 100 * np.sqrt(8 * const.k * temp / (np.pi * const.m_e))  # cm/s
    return speed, 1 / (sigma_n * speed * density), 1 / (sigma_p * speed * density)


speed, tn, tp = capture_times(temperature)
D_example = bc_diffusivity(period * 1e-7, tn, tp)       # cm^2/s
spread = np.sqrt(2 * D_example * 1.0) * 1e7             # nm after 1 s

# Slow-capture limit at the example's ratio of barrier to kT
# The finite grid raises the first two ratios by about 0.004 and 0.001.
beta_b = barrier / kT
tau_slide = 1 / (2 * np.pi**2 * beta_b)
ratios = (10, 100, 1000, 10000)
fp_ratio = [fokker_planck_D(beta_b, r * tau_slide, r * tau_slide)
            / bc_diffusivity(1.0, r * tau_slide, r * tau_slide) for r in ratios]
assert abs(fp_ratio[-1] - 1) < 5e-3
assert 8 < (1 - fp_ratio[2]) / (1 - fp_ratio[3]) < 12
fp_unequal = (fokker_planck_D(beta_b, 1e4 * tau_slide, 3e4 * tau_slide)
              / bc_diffusivity(1.0, 1e4 * tau_slide, 3e4 * tau_slide))
assert abs(fp_unequal - 1) < 5e-3


# ---- Energy condition for capture of band-edge carriers at both minima
def allowed_offsets(b1, b2, eg):
    """Offsets of the state-2 minimum for which both captures release energy."""
    offset = np.linspace(-3, 3, 6001)
    U1 = lambda x: b1 * np.sin(np.pi * x)**2
    U2 = lambda x: offset + b2 * np.cos(np.pi * x)**2
    ok = (U1(0.0) + eg >= U2(0.0)) & (U2(0.5) >= U1(0.5))
    return offset[ok]


window = allowed_offsets(barrier, barrier, gap)
assert abs(window.min() - barrier) < 2e-3
assert abs(window.max() - (gap - barrier)) < 2e-3
assert allowed_offsets(0.6, 0.6, gap).size == 0
assert allowed_offsets(0.8, 0.2, gap).size > 0
surplus = gap - 2 * barrier         # eV per pair of captures

# ---- Sizes of neglected effects
omega = 2 * np.pi / period * np.sqrt(barrier / (2 * mass))      # rad/ps
attempt = omega / (2 * np.pi) * 1e12                            # 1/s
hop_rate = attempt * np.exp(-barrier / kT)                      # 1/s per side
thermal_D = hop_rate * (period * 1e-7)**2


def log_balance(temp):
    _, u1, u2 = capture_times(temp)
    return np.log(attempt * 4 * (u1 + u2)) - barrier / (kB * temp)


T_cross = brentq(log_balance, 50, 2000)
xg = (np.arange(2000) + 0.5) / 2000 * period
action = np.mean(np.sqrt(2 * mass * barrier)
                 * np.sin(np.pi * xg / period)) * period        # eV ps
log_tunnel = np.log10(attempt) - 2 * action / hbar / np.log(10)
Nc = 2 * (2 * np.pi * const.m_e * const.k * temperature
          / const.h**2)**1.5 * 1e-6                             # cm^-3
emission = sigma_p * speed * Nc * np.exp(-gap / 2 / kT)         # 1/s
quantum_T = hbar * omega / (2 * kB) / np.tanh(hbar * omega / (2 * kT))


def slide(damping, kick, particles=10000, dt=0.01):
    """Langevin slide from a thermal cloud centred on a new maximum.
    Returns step factor F, its standard error, mean step / (a/2) and
    mean first time to reach a neighbouring minimum (ps)."""
    x = rng.normal(0, np.sqrt(kT / mass) / omega, particles)
    vel = rng.normal(0, np.sqrt(kT / mass), particles)
    vel += rng.choice([-1, 1], particles) * np.sqrt(2 * kick / mass)
    keep = np.exp(-damping * dt)
    noise = np.sqrt((1 - keep**2) * kT / mass)
    wave = 2 * np.pi / period
    push = barrier / 2 * wave / mass
    acc = push * np.sin(wave * x)
    steps = int(12 / damping / dt)
    first = np.full(particles, np.nan)
    for n in range(steps):
        vel += 0.5 * dt * acc
        x += 0.5 * dt * vel
        vel = keep * vel + noise * rng.standard_normal(particles)
        x += 0.5 * dt * vel
        acc = push * np.sin(wave * x)
        vel += 0.5 * dt * acc
        new = np.isnan(first) & (np.abs(x) >= period / 2)
        first[new] = (n + 1) * dt
    odd = 2 * np.floor(x / period) + 1      # final well in units of a/2
    F = np.mean(odd**2)
    return F, np.std(odd**2) / np.sqrt(particles), np.mean(odd), np.nanmean(first)


runs = {}
for damping in (2.0, 0.5):
    for kick in (0.0, surplus / 2):
        runs[damping, kick] = slide(damping, kick)
        F, err, mean_step, _ = runs[damping, kick]
        assert abs(mean_step) < 4.5 * np.sqrt(F / 10000)        # even split
assert abs(runs[2.0, 0.0][0] - 1) < 0.02                        # one-well stop
assert runs[0.5, 0.0][0] > runs[2.0, 0.0][0]
assert runs[0.5, surplus / 2][0] > runs[0.5, 0.0][0]
slide_time = runs[2.0, 0.0][3]
assert slide_time * 1e-12 < 1e-3 * min(tn, tp)
assert thermal_D < 1e-3 * D_example and emission < 1e-3 / max(tn, tp)

# ---- Output
print(f"Monte Carlo D / formula, gamma and uniform laws: {mc_ratio:.3f}")
print(f"Barrier 10 kT: grid Fokker-Planck D / (capture + thermal): "
      f"{fp_sum / (bc_part + thermal_exact):.5f}")
print(f"Barrier / kT in example: {beta_b:.2f}")
for r, value in zip(ratios, fp_ratio):
    print(f"Grid Fokker-Planck D / formula, capture/relaxation time {r}: {value:.5f}")
print(f"Same, t1 = 10000 and t2 = 30000 relaxation times: {fp_unequal:.5f}")
print(f"Period a: {period} nm")
print(f"Migration barrier in each state: {barrier} eV")
print(f"Gap: {gap} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT * 1000:.3f} meV")
print(f"Electron and hole density: {density:.1e} cm^-3")
print(f"Electron capture cross section: {sigma_n:.1e} cm^2")
print(f"Hole capture cross section: {sigma_p:.1e} cm^2")
print(f"Mean carrier speed (free-electron mass): {speed:.3e} cm/s")
print(f"t1, electron capture: {tn:.3e} s")
print(f"t2, hole capture: {tp:.3e} s")
print(f"t1 + t2: {tn + tp:.3e} s")
print(f"Diffusivity D: {D_example:.3e} cm^2/s")
print(f"Diffusivity D: {D_example * 1e14:.3e} nm^2/s")
print(f"Root-mean-square displacement after 1 s: {spread:.0f} nm")
print(f"Allowed offset of state-2 minimum: {window.min():.2f} to "
      f"{window.max():.2f} eV")
print(f"Surplus energy per pair of captures: {surplus:.2f} eV")
print(f"Attempt frequency: {attempt:.3e} 1/s")
print(f"Thermal hop rate to each side: {hop_rate:.2e} 1/s")
print(f"Thermal diffusivity: {thermal_D:.2e} cm^2/s")
print(f"Temperature where thermal and capture parts match, re-emission ignored: {T_cross:.0f} K")
print(f"log10 of WKB tunnelling estimate from well bottom in 1/s: {log_tunnel:.0f}")
print(f"Carrier re-emission rate, depth {gap / 2:.2f} eV: {emission:.1e} 1/s")
print(f"Vibration quantum: {hbar * omega * 1000:.2f} meV")
print(f"Effective temperature of quantum spread: {quantum_T:.1f} K")
print(f"Mean slide time, damping 2 per ps: {slide_time:.3f} ps")
print(f"Slide time / t2: {slide_time * 1e-12 / tp:.1e}")
for (damping, kick), (F, err, mean_step, _) in runs.items():
    print(f"Step factor F, damping {damping} per ps, kick {kick:.2f} eV: "
          f"{F:.3f} +- {err:.3f}")
print("success")
```

Printed output:

```
Monte Carlo D / formula, gamma and uniform laws: 1.002
Barrier 10 kT: grid Fokker-Planck D / (capture + thermal): 0.99992
Barrier / kT in example: 46.42
Grid Fokker-Planck D / formula, capture/relaxation time 10: 0.44758
Grid Fokker-Planck D / formula, capture/relaxation time 100: 0.90659
Grid Fokker-Planck D / formula, capture/relaxation time 1000: 0.99001
Grid Fokker-Planck D / formula, capture/relaxation time 10000: 0.99899
Same, t1 = 10000 and t2 = 30000 relaxation times: 0.99933
Period a: 0.4 nm
Migration barrier in each state: 0.4 eV
Gap: 1.1 eV
Temperature: 100 K
Thermal energy kT: 8.617 meV
Electron and hole density: 1.0e+15 cm^-3
Electron capture cross section: 1.0e-15 cm^2
Hole capture cross section: 1.0e-14 cm^2
Mean carrier speed (free-electron mass): 6.213e+06 cm/s
t1, electron capture: 1.610e-07 s
t2, hole capture: 1.610e-08 s
t1 + t2: 1.771e-07 s
Diffusivity D: 2.259e-09 cm^2/s
Diffusivity D: 2.259e+05 nm^2/s
Root-mean-square displacement after 1 s: 672 nm
Allowed offset of state-2 minimum: 0.40 to 0.70 eV
Surplus energy per pair of captures: 0.30 eV
Attempt frequency: 2.072e+12 1/s
Thermal hop rate to each side: 1.44e-08 1/s
Thermal diffusivity: 2.30e-23 cm^2/s
Temperature where thermal and capture parts match, re-emission ignored: 342 K
log10 of WKB tunnelling estimate from well bottom in 1/s: -150
Carrier re-emission rate, depth 0.55 eV: 5.7e-17 1/s
Vibration quantum: 8.57 meV
Effective temperature of quantum spread: 108.1 K
Mean slide time, damping 2 per ps: 0.330 ps
Slide time / t2: 2.0e-05
Step factor F, damping 2.0 per ps, kick 0.00 eV: 1.000 +- 0.000
Step factor F, damping 2.0 per ps, kick 0.15 eV: 1.313 +- 0.016
Step factor F, damping 0.5 per ps, kick 0.00 eV: 1.302 +- 0.018
Step factor F, damping 0.5 per ps, kick 0.15 eV: 21.822 +- 0.204
success
```
